# Does unequal grain charge change the electron depletion caused by dust?

## Question

I am modelling a TEOS–oxygen deposition discharge that contains silica dust. Negative ions are neglected. I write $T_e$ and $T_i$ for temperatures in energy units, $a$ for the grain radius, $-Ze$ for the grain charge and $n_e,n_i,n_d$ for the electron, ion and dust densities. My equations use

$$
z=\frac{Ze^2}{4\pi\varepsilon_0 aT_e},\qquad
P=\frac{4\pi\varepsilon_0 aT_e}{e^2}\frac{n_d}{n_i},\qquad
\tau=\frac{T_e}{T_i},\qquad
C=\sqrt{\frac{T_i m_e}{T_e m_i}} .
$$

Neutrality gives $n_e/n_i=1-Pz$, and orbit-limited charging gives

$$
(1-Pz)\,e^{-z}=C(1+\tau z).
$$

As $P\to\infty$ this forces $z\to0$ and $Pz\to1-C$, so $Z$ approaches $(1-C)\,n_i/n_d$.

All of this gives every grain the same charge, and $Z$ comes out as a fraction. But a grain gains and loses whole elementary charges at random moments, so the grains must differ. Where does the equal-charge assumption enter, what is the first correction without it, and how large is that correction in my plasma?

## Answer

It enters at one step: the average electron current to the grains is replaced by the current to a grain of average charge. The first correction without that step raises the mean charge number by less than one half and lowers the electron density. In the model plasma below, whose parameters are assumed, the electron density falls by 1.9 % at the highest dust density considered.

### Premises

I keep your other premises:

- The grains are identical isolated spheres.
- Electrons and singly charged positive ions are Maxwellian far from a grain, and their orbits are collisionless.
- Every electron or ion that strikes a grain transfers its charge, and grains emit no electrons.
- $n_i$, $n_d$, $T_e$ and $T_i$ are held fixed when the two descriptions are compared.

### Where the assumption enters

Let $N$ be the integer number of excess electrons on one grain, and let

$$
\alpha=\frac{e^2}{4\pi\varepsilon_0 aT_e}
$$

be the change of its surface potential energy per electron, in units of $T_e$. Angle brackets denote an average over grains. From here on $Z=\langle N\rangle$ and $z=\alpha\langle N\rangle$.

For a particle of kinetic energy $xT$ far from the grain, conservation of energy and angular momentum gives the collection cross-section. It is $\pi a^2(1-\alpha N/x)$ for electrons with $x>\alpha N$, and $\pi a^2(1+\tau\alpha N/x)$ for ions. Averaging over a Maxwellian flux, whose weight is $x e^{-x}$, requires

$$
\int_{\alpha N}^{\infty}(x-\alpha N)e^{-x}\,dx=e^{-\alpha N},
\qquad
\int_0^\infty(x+\tau\alpha N)e^{-x}\,dx=1+\tau\alpha N .
$$

The two collection rates for $N\ge0$ are therefore

$$
E(N)=\pi a^2 n_e\bar v_e\,e^{-\alpha N},\qquad
J(N)=\pi a^2 n_i\bar v_i\,(1+\tau\alpha N),
$$

with $\bar v_s=\sqrt{8T_s/\pi m_s}$, so that $\bar v_i/\bar v_e=C$.

In the steady state the mean charge is constant, which means $\langle E\rangle=\langle J\rangle$. Neutrality involves the mean charge as well: $n_e=n_i-n_d\langle N\rangle$. Together they give

$$
(1-Pz)\,\big\langle e^{-\alpha N}\big\rangle=C(1+\tau z). \tag{1}
$$

The ion rate is linear in $N$, so its average depends on the mean charge alone. Neutrality is linear too. The electron rate is not, and your equation follows from (1) when

$$
\big\langle e^{-\alpha N}\big\rangle\;\longrightarrow\;e^{-\alpha\langle N\rangle}.
$$

That replacement is the equal-charge assumption.

One detail concerns neutral grains. I exclude positive grains by setting the ion rate at $N=0$ to zero. This changes $1+\tau z$ in (1) to $1+\tau z-p_0$, where $p_0$ is the fraction of neutral grains. The section on the width of the charge distribution shows that $p_0$ does not contribute to the first correction.

### The sign, before any expansion

The exponential is convex, so Jensen's inequality gives $\langle e^{-\alpha N}\rangle\ge e^{-z}$. Write the ratio of the two sides as $K\ge1$. The logarithm of (1) is then

$$
h(z)\equiv z+\ln(1+\tau z)-\ln(1-Pz)=-\ln C+\ln K. \tag{2}
$$

The function $h$ increases with $z$ for $0\le z<1/P$. A spread of charges therefore raises the mean negative charge and lowers $n_e$. Grains with fewer electrons than average gain more electron current than grains with more electrons than average lose.

### The width of the charge distribution

Let $p_N$ be the fraction of grains with $N$ excess electrons. Each event changes $N$ by one, so in the steady state the upward and downward traffic between neighbouring charge states must cancel:

$$
p_N E(N)=p_{N+1}J(N+1). \tag{3}
$$

Hence

$$
\ln\frac{p_{N+1}}{p_N}=\ln\frac{n_e}{Cn_i}-\alpha N-\ln\!\big[1+\tau\alpha(N+1)\big].
$$

To leading order in $\alpha$ this vanishes at the mean charge. Its slope with respect to $N$ there is $-\alpha g$, where

$$
g=1+\frac{\tau}{1+\tau z}.
$$

A logarithm of $p_N$ with curvature $-\alpha g$ describes a Gaussian, so the leading variance is

$$
\sigma^2=\frac{1}{\alpha g}. \tag{4}
$$

The density $n_e$ is held constant in this slope. It is set by the average over many grains, and one grain's fluctuation does not shift that average in the limit of many grains. For this reason $P$ does not appear explicitly in (4).

The orders in $\alpha$ also follow from (3). At fixed $z>0$, summing the logarithms gives $\ln p_N$ as $-1/\alpha$ times a smooth function of $\alpha N$, to leading order. Then $\alpha N$ has a variance of order $\alpha$, and its third and fourth central moments are of order $\alpha^2$. The neutral fraction $p_0$ is exponentially small in $1/\alpha$, so it drops out of every power of $\alpha$.

### The first correction

Expanding the exponential about the mean gives

$$
K=\big\langle e^{-\alpha(N-Z)}\big\rangle
=1+\frac{\alpha^2\sigma^2}{2}+O(\alpha^2)
=1+\frac{\alpha}{2g}+O(\alpha^2).
$$

The corrected charging equation is therefore

$$
(1-Pz)\,e^{-z}\left(1+\frac{\alpha}{2g}\right)=C(1+\tau z).
$$

Now let $z$ denote the solution of your original equation and $z+\delta z$ that of the corrected one. The derivative of (2) is

$$
h'(z)=g+q,\qquad q=\frac{P}{1-Pz},
$$

and $h'(z)\,\delta z=\alpha/2g$. With $\delta Z=\delta z/\alpha$ and $\delta n_e=-n_iP\,\delta z$,

$$
\boxed{\;\delta Z=\frac{1}{2g(g+q)},\qquad
\frac{\delta n_e}{n_e}=-\frac{\alpha}{2g}\,\frac{q}{g+q}\;} \tag{5}
$$

Since $g>1$ and $q>0$, the first correction obeys two bounds:

$$
0<\delta Z<\tfrac12,\qquad \left|\frac{\delta n_e}{n_e}\right|<\frac{\alpha}{2}.
$$

The parameter $q$ decides which quantity responds:

- **Sparse dust, $q\ll g$.** The grains hold too little charge to shift $n_e$ much. The charge number rises by about $1/2g^2$, and the relative change of $n_e$ tends to zero with $q$.
- **Strong depletion, $q\gg g$.** Neutrality pins the mean charge, so $\delta Z$ tends to $1/2gq$. The current balance must then be restored through the electron density, which falls by the fraction $\alpha/2g$.

### Size in the TEOS–oxygen plasma

I take one ion species, $\mathrm{O_2^+}$, with mass 32 amu. The remaining values are assumed: $T_e=$ 3 eV, $T_i=$ 0.03 eV, $n_i=$ 10¹⁰ $\mathrm{cm^{-3}}$ and a silica grain radius of 5 nm. The assumed dust densities are $n_d=$ 10⁸, 3 × 10⁸ and 10⁹ $\mathrm{cm^{-3}}$. These values give $\alpha=$ 0.0960 and $C=$ 4.14 × 10⁻⁴.

The columns $P$, $Z$ and $n_e/n_i$ belong to the equal-charge equations. The next two come from (5). The last column uses no expansion in $\alpha$: it builds $p_N$ from (3), adjusts $n_e$ until $n_e=n_i-n_d\langle N\rangle$, and compares that $n_e$ with the equal-charge value.

| $n_d$ ($\mathrm{cm^{-3}}$) | $P$ | $Z$ | $n_e/n_i$ | $\delta Z$ | percentage fall of $n_e$ from (5) | percentage fall of $n_e$ from (3) |
|---|---|---|---|---|---|---|
| 10⁸ | 0.104 | 22.5 | 0.775 | 0.214 | 0.276 | 0.278 |
| 3 × 10⁸ | 0.313 | 18.6 | 0.442 | 0.142 | 0.962 | 0.964 |
| 10⁹ | 1.04 | 9.12 | 0.0880 | 0.0168 | 1.91 | 1.89 |

The last two columns differ by at most 0.98 % of the value in the last. Down the table the charge shift shrinks while the relative loss of electrons grows, which is the change of roles described above.

At the highest dust density the distribution from (3) has a standard deviation of 2.22 electrons around a mean of 9.14. The grains thus differ by a sizeable part of their mean charge, yet the electron density moves by 1.9 %. The reason is that $K$ depends on the spread of $\alpha N$, whose variance is 0.045. The neutral fraction is 2.6 × 10⁻⁶, which justifies leaving out positive grains in this case.

The bound $\alpha/2$ gives a size criterion. At the assumed $T_e$, the first correction to $n_e$ is below 1 % for every radius above 24.0 nm, whatever the dust density, provided that the mean charge stays many standard deviations from zero. By (4) that condition is $z^2\gg\alpha/g$.

So for this model plasma you can keep the equal-charge equations if an error in $n_e$ of the size shown in the table is acceptable. Otherwise, multiply the electron term by $1+\alpha/2g$ and solve again.